# The Thomas-Fermi equation in universal form and its screening length: a numerical check

```python
"""Thomas-Fermi screening length of a neutral atom.

Result under test: with phi(r) = Z e chi(r/a) / (4 pi eps0 r) and
    a = (1/2) (3 pi/4)^(2/3) a0 Z^(-1/3),
the screening function obeys chi'' = chi^(3/2)/sqrt(x), x = r/a,
chi(0) = 1, chi(infinity) = 0, for every nuclear charge Z.
Symbols: a0 Bohr radius, n electron density, mu chemical potential,
u = r (phi + mu/e), q = net ion charge in units of e.
The unscaled equation is solved in SI units without using a.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, m, hbar, eps0 = const.e, const.m_e, const.hbar, const.epsilon_0
a0 = const.physical_constants["Bohr radius"][0]
nm = 1e-9
coulomb = e / (4 * np.pi * eps0)          # potential times distance, V m
density_factor = (2 * m * e) ** 1.5 / (3 * np.pi**2 * hbar**3)

# Fermi gas: explicit count of plane waves in a periodic box
k_max = 60.5
k = np.arange(-61, 62)
k2 = (k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2)
occupied = k2[k2 < k_max**2]
count_density = 2 * occupied.size / (2 * np.pi)**3   # box side 2 pi
count_ratio = count_density / (k_max**3 / (3 * np.pi**2))
mean_energy_ratio = occupied.mean() / k_max**2
assert abs(count_ratio - 1) < 2e-3      # surface of the finite k sphere cuts the lattice
assert abs(mean_energy_ratio - 0.6) < 2e-3

# Universal equation, solved in t = sqrt(x), where it is regular
def universal_rhs(t, y):
    return np.vstack([2 * t * y[1], 2 * np.maximum(y[0], 0)**1.5])


t_end = 30.0


def universal_bc(left, right):
    return np.array([left[0] - 1, t_end**2 * right[1] + 3 * right[0]])


t_guess = np.linspace(0, t_end, 601)
width = 144 ** (1 / 3)
guess = np.vstack([(1 + t_guess**2 / width)**-3,
                   -3 / width * (1 + t_guess**2 / width)**-4])
universal = solve_bvp(universal_rhs, universal_bc, t_guess, guess,
                      tol=1e-9, max_nodes=30000)
assert universal.status == 0, universal.message


def chi(x):
    return universal.sol(np.sqrt(x))[0]


def chi_slope(x):
    return universal.sol(np.sqrt(x))[1]


def unscaled_atom(Z, R, points=6000):
    """Finite-difference Newton solution with u(0) = Z*coulomb, u(R) = 0."""
    t = np.linspace(0, np.sqrt(R), points + 1)
    r = t**2
    u = Z * coulomb * (1 - r / R)
    dr = np.diff(r)
    cell = (r[2:] - r[:-2]) / 2
    source = e / eps0 * density_factor * cell / np.sqrt(r[1:-1])
    for _ in range(100):
        inner = np.maximum(u[1:-1], 0)
        flux = np.diff(u) / dr
        residual = np.diff(flux) - source * inner**1.5
        bands = np.zeros((3, points - 1))
        bands[0, 1:] = 1 / dr[1:-1]
        bands[1] = -1 / dr[:-1] - 1 / dr[1:] - 1.5 * source * np.sqrt(inner)
        bands[2, :-1] = 1 / dr[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-9 * Z * coulomb:
            return t, r, np.maximum(u, 0)
    raise RuntimeError("Newton iteration did not converge")


def electron_number(t, u):
    return simpson(8 * np.pi * density_factor * u**1.5 * t**2, x=t)


coefficient = 0.5 * (3 * np.pi / 4) ** (2 / 3)
x_chi_half = brentq(lambda x: chi(x) - 0.5, 0.1, 5)
R_large = 5 * nm
atoms = {"Al": 13, "Sc": 21, "Mn": 25}
lengths, extracted, solutions, collapse = {}, {}, {}, {}
for name, Z in atoms.items():
    t, r, u = unscaled_atom(Z, R_large)
    screening = u / (Z * coulomb)
    r_half = np.interp(0.5, screening[::-1], r[::-1])
    extracted[name] = r_half / x_chi_half
    lengths[name] = coefficient * a0 * Z ** (-1 / 3)
    near = r < 20 * lengths[name]
    collapse[name] = np.max(np.abs(screening[near]
                                   - chi(r[near] / lengths[name])))
    solutions[name] = (t, r, u)
    assert abs(extracted[name] / lengths[name] - 1) < 2e-4
    assert collapse[name] < 1e-4
    assert abs(electron_number(t, u) - Z) < 0.01
exponent = (np.log(extracted["Mn"] / extracted["Al"])
            / np.log(atoms["Mn"] / atoms["Al"]))
assert abs(exponent + 1 / 3) < 5e-4

# Aluminium: charge distribution and potential at the nucleus
Z, a = atoms["Al"], lengths["Al"]
t, r, u = solutions["Al"]
x_charge = brentq(lambda x: 1 - chi(x) + x * chi_slope(x) - 0.5, 0.1, 10)
enclosed = cumulative_trapezoid(
    8 * np.pi * density_factor * u**1.5 * t**2, t, initial=0)
r_charge = np.interp(Z / 2, enclosed, r)
assert abs(r_charge / (x_charge * a) - 1) < 1e-3
slope0 = chi_slope(0.0)
cloud_formula = Z * coulomb * slope0 / a
cloud_integral = -coulomb * simpson(
    8 * np.pi * density_factor * u**1.5, x=t)
assert abs(cloud_integral / cloud_formula - 1) < 1e-3

# Tail: exact power solution and slow approach to it
x_sym = sp.symbols("x", positive=True)
power = 144 / x_sym**3
assert sp.simplify(sp.diff(power, x_sym, 2)
                   - power**sp.Rational(3, 2) / sp.sqrt(x_sym)) == 0
tail = {x: chi(x) * x**3 / 144 for x in (10.0, 50.0)}
assert 0 < tail[10.0] < tail[50.0] < 1
fd_tail = np.interp(50 * a, r, u) / (Z * coulomb)
assert abs(fd_tail / chi(50.0) - 1) < 1e-2   # finite outer radius

# A finite edge belongs to a positive ion
R_ion = 0.2 * nm
t_i, r_i, u_i = unscaled_atom(Z, R_ion)
N_ion = electron_number(t_i, u_i)
edge_slope = (u_i[-1] - u_i[-2]) / (r_i[-1] - r_i[-2])
q_ion = -edge_slope * R_ion / coulomb
assert q_ion > 0.1 and abs(N_ion + q_ion - Z) < 5e-3
mu_ion = -q_ion * coulomb / R_ion           # in eV

print(f"State count / (kF^3/3pi^2): {count_ratio:.5f}")
print(f"Mean kinetic energy / Fermi energy: {mean_energy_ratio:.5f}")
print(f"Bohr radius a0: {a0 / nm:.7f} nm")
print(f"Equation coefficient 8 sqrt2/(3 pi): "
      f"{8 * np.sqrt(2) / (3 * np.pi):.6f}")
print(f"Length coefficient (1/2)(3pi/4)^(2/3): {coefficient:.6f}")
for name, Z_atom in atoms.items():
    print(f"{name}: Z = {Z_atom}, a formula = {lengths[name] / nm:.6f} nm, "
          f"a from unscaled solution = {extracted[name] / nm:.6f} nm")
    print(f"{name}: a/a0 = {lengths[name] / a0:.5f}, "
          f"largest curve difference = {collapse[name]:.1e}")
print(f"Exponent of Z from Al and Mn solutions: {exponent:.5f}")
print(f"chi'(0): {slope0:.5f}")
print(f"chi(1): {chi(1.0):.4f}; exp(-1): {np.exp(-1):.4f}")
print(f"x where chi = 1/2: {x_chi_half:.4f}")
for x, ratio in tail.items():
    print(f"chi({x:.0f}) = {chi(x):.3e}, ratio to 144/x^3 = {ratio:.3f}")
print(f"Al electron number, outer radius {R_large / nm:.1f} nm: "
      f"{electron_number(t, u):.4f}")
print(f"x enclosing half the electrons: {x_charge:.4f}")
print(f"Al radius enclosing half: formula {x_charge * a / nm:.5f} nm, "
      f"density integral {r_charge / nm:.5f} nm")
print(f"Al electron-cloud potential at nucleus: formula "
      f"{cloud_formula:.1f} V, density integral {cloud_integral:.1f} V")
for distance in (0.005, 0.01, 0.02, 0.05, 0.1):
    position = distance * nm
    bare = Z * coulomb / position
    factor = chi(position / a)
    direct = np.interp(position, r, u) / position
    assert abs(direct / (bare * factor) - 1) < 2e-3
    print(f"Al r = {distance:.3f} nm: x = {position / a:.4f}, "
          f"bare = {bare:.1f} V, chi = {factor:.4f}, "
          f"screened = {bare * factor:.2f} V")
print(f"Al ion with edge {R_ion / nm:.1f} nm: electrons = {N_ion:.3f}, "
      f"q from edge slope = {q_ion:.3f}, mu = {mu_ion:.2f} eV")
print("tests ok")
```

Output:

```
State count / (kF^3/3pi^2): 1.00062
Mean kinetic energy / Fermi energy: 0.60025
Bohr radius a0: 0.0529177 nm
Equation coefficient 8 sqrt2/(3 pi): 1.200422
Length coefficient (1/2)(3pi/4)^(2/3): 0.885341
Al: Z = 13, a formula = 0.019925 nm, a from unscaled solution = 0.019925 nm
Al: a/a0 = 0.37653, largest curve difference = 5.7e-07
Sc: Z = 21, a formula = 0.016981 nm, a from unscaled solution = 0.016981 nm
Sc: a/a0 = 0.32090, largest curve difference = 6.6e-07
Mn: Z = 25, a formula = 0.016023 nm, a from unscaled solution = 0.016023 nm
Mn: a/a0 = 0.30278, largest curve difference = 7.0e-07
Exponent of Z from Al and Mn solutions: -0.33333
chi'(0): -1.58807
chi(1): 0.4240; exp(-1): 0.3679
x where chi = 1/2: 0.7566
chi(10) = 2.431e-02, ratio to 144/x^3 = 0.169
chi(50) = 6.323e-04, ratio to 144/x^3 = 0.549
Al electron number, outer radius 5.0 nm: 12.9993
x enclosing half the electrons: 1.8824
Al radius enclosing half: formula 0.03751 nm, density integral 0.03751 nm
Al electron-cloud potential at nucleus: formula -1492.0 V, density integral -1492.0 V
Al r = 0.005 nm: x = 0.2509, bare = 3743.9 V, chi = 0.7545, screened = 2824.86 V
Al r = 0.010 nm: x = 0.5019, bare = 1872.0 V, chi = 0.6061, screened = 1134.53 V
Al r = 0.020 nm: x = 1.0038, bare = 936.0 V, chi = 0.4230, screened = 395.90 V
Al r = 0.050 nm: x = 2.5094, bare = 374.4 V, chi = 0.1922, screened = 71.95 V
Al r = 0.100 nm: x = 5.0188, bare = 187.2 V, chi = 0.0784, screened = 14.67 V
Al ion with edge 0.2 nm: electrons = 11.494, q from edge slope = 1.506, mu = -10.84 eV
tests ok
```
